# Temperature of Fastest Crystal Growth and the Role of Fusion Heat: a numerical check

```python
"""
Temperature of maximum crystal growth speed.

Result under test: for speed v = M0 exp(-E/kT) * H (1 - T/Tm), the maximum is at
    T_peak = 2 Tm / (1 + sqrt(1 + 4 k Tm / E)),
independent of H. For two-way hopping,
    v = v0 exp(-E/kT) (1 - exp(-dg/kT)),  dg = H (1 - T/Tm),
the maximum obeys 1/T_peak = 1/Tm + (k/H) ln(1 + H/E).

Symbols: T front temperature (K), Tm melting temperature (K), E activation
energy (eV), H fusion heat (eV per atom), k Boltzmann constant (eV/K),
M0 mobility prefactor (m/s per eV), v0 jump length times attempt frequency (m/s),
dg free energy gained per atom on crystallizing (eV).
Peaks are located by direct numerical maximization of the speed and then
compared with the closed formulas.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

k = constants.k / constants.e


def find_peak(speed, low, high):
    """Temperature at which a positive, single-peaked speed is largest."""
    found = minimize_scalar(lambda T: -np.log(speed(T)), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-8})
    return found.x


def driving(T, H, Tm):
    return H * (1 - T / Tm)


def linear_speed(T, E, H, Tm, M0):
    return M0 * np.exp(-E / (k * T)) * driving(T, H, Tm)


def hopping_speed(T, E, H, Tm, v0):
    return -v0 * np.exp(-E / (k * T)) * np.expm1(-driving(T, H, Tm) / (k * T))


def peak_linear(E, Tm):
    return 2 * Tm / (1 + np.sqrt(1 + 4 * k * Tm / E))


def peak_inverse_T(E, Tm):
    return Tm / (1 + k * Tm / E)


def peak_hopping(E, H, Tm):
    return 1 / (1 / Tm + k / H * np.log1p(H / E))


# Closed formulas against direct maximization, over a wide parameter range
for Tm_test in (600.0, 900.0, 1700.0):
    for E_test in (0.15, 0.5, 2.0):
        for H_test in (0.05, 0.2, 0.5):
            low, high = 0.15 * Tm_test, Tm_test
            numeric = find_peak(
                lambda T: linear_speed(T, E_test, H_test, Tm_test, 1.0), low, high)
            assert abs(numeric - peak_linear(E_test, Tm_test)) < 1e-3
            numeric_hop = find_peak(
                lambda T: hopping_speed(T, E_test, H_test, Tm_test, 1.0), low, high)
            assert abs(numeric_hop - peak_hopping(E_test, H_test, Tm_test)) < 1e-3
            numeric_inv = find_peak(
                lambda T: linear_speed(T, E_test, H_test, Tm_test, 1.0) / (k * T),
                low, high)
            assert abs(numeric_inv - peak_inverse_T(E_test, Tm_test)) < 1e-3
            assert numeric_inv < numeric < Tm_test
            assert numeric_inv < numeric_hop < Tm_test
            # One maximum only: the sampled speed turns round exactly once
            grid = np.linspace(low, high, 2001)[1:-1]
            rising = np.diff(linear_speed(grid, E_test, H_test, Tm_test, 1.0)) > 0
            assert rising[0] and not rising[-1]
            assert np.count_nonzero(rising[1:] != rising[:-1]) == 1

# Expansion in tau = k Tm / E: the remainder after second order is -5 tau^3
tau_small = 0.01
Tm_small = 900.0
E_large = k * Tm_small / tau_small
ratio = find_peak(lambda T: linear_speed(T, E_large, 0.1, Tm_small, 1.0),
                  0.25 * Tm_small, Tm_small) / Tm_small
remainder = (ratio - (1 - tau_small + 2 * tau_small**2)) / tau_small**3
assert abs(remainder + 5) < 0.3  # next term contributes about 14 tau

# Hopping peak tends to the inverse-temperature linear peak when H << E
weak_heat = find_peak(lambda T: hopping_speed(T, 0.5, 5e-5, 900.0, 1.0), 200, 900)
assert abs(weak_heat - peak_inverse_T(0.5, 900.0)) < 0.02

# Worked example: round values, regime of a phase-change memory cell
Tm, E, H = 900.0, 0.5, 0.12
jump_length, attempt_rate = 0.3e-9, 1e13
distance = 20e-9
v0 = jump_length * attempt_rate
M0 = v0 / (k * Tm)


def speed(T):
    return linear_speed(T, E, H, Tm, M0)


T_peak = peak_linear(E, Tm)
v_peak = speed(find_peak(speed, 200, Tm))
v_peak_formula = M0 * H * k * T_peak**2 / (E * Tm) * np.exp(-E / (k * T_peak))
assert abs(v_peak / v_peak_formula - 1) < 1e-9
drive_ratio = driving(T_peak, H, Tm) / (k * T_peak)
assert abs(drive_ratio - H / E * T_peak / Tm) < 1e-10
near_melting = Tm - 0.01
assert abs(speed(near_melting) / hopping_speed(near_melting, E, H, Tm, v0) - 1) < 1e-3
half_low = brentq(lambda T: speed(T) - v_peak / 2, 300, T_peak)
half_high = brentq(lambda T: speed(T) - v_peak / 2, T_peak, Tm)

# Hopping saturation and the 1/T factor of the mobility
T_inverse = peak_inverse_T(E, Tm)
T_hopping = peak_hopping(E, H, Tm)
v_hopping = hopping_speed(T_hopping, E, H, Tm, v0)

# Unequal heat capacities: melt exceeds crystal by a constant amount per atom
excess_in_k = 0.5
excess = excess_in_k * k


def driving_with_excess(T):
    return driving(T, H, Tm) - excess * (Tm - T - T * np.log(Tm / T))


for T_test in (500.0, 700.0, 850.0):
    enthalpy = H - quad(lambda s: excess, T_test, Tm)[0]
    entropy = H / Tm - quad(lambda s: excess / s, T_test, Tm)[0]
    assert abs(enthalpy - T_test * entropy - driving_with_excess(T_test)) < 1e-12
T_excess = find_peak(lambda T: np.exp(-E / (k * T)) * driving_with_excess(T), 400, Tm)

# Non-Arrhenius mobility exp(-B/(T-T0)), same value and slope as Arrhenius at Tm
T0 = 300.0
B = E / k * ((Tm - T0) / Tm)**2


def fragile_speed(T):
    mobility_at_melting = M0 * np.exp(-E / (k * Tm))
    return (mobility_at_melting * np.exp(B / (Tm - T0) - B / (T - T0))
            * driving(T, H, Tm))


T_fragile = T0 + 2 * (Tm - T0) / (1 + np.sqrt(1 + 4 * (Tm - T0) / B))
assert abs(T_fragile - find_peak(fragile_speed, T0 + 50, Tm)) < 1e-3
step = 0.01
slope_at_melting = (np.log(fragile_speed(Tm - 1 + step) / fragile_speed(Tm - 1 - step))
                    - np.log(speed(Tm - 1 + step) / speed(Tm - 1 - step))) / (2 * step)
assert abs(slope_at_melting) < 1e-4  # mobilities share their slope near Tm


def log_fragile_mobility(T):
    return np.log(fragile_speed(T) / driving(T, H, Tm))


E_local = k * T_fragile**2 * (log_fragile_mobility(T_fragile + step)
                              - log_fragile_mobility(T_fragile - step)) / (2 * step)
assert abs(peak_linear(E_local, Tm) - T_fragile) < 1e-3

# Convex crystal growing outward: surface energy lowers the driving force
# by 2 gamma Omega / r (a front closing in on a shrinking melt has the opposite sign)
gamma, atom_volume, radius = 0.05, 3e-29, 10e-9
curvature_cost = 2 * gamma * atom_volume / radius / constants.e
Tm_curved = Tm * (1 - curvature_cost / H)
T_curved = peak_linear(E, Tm_curved)
numeric_curved = find_peak(
    lambda T: np.exp(-E / (k * T)) * (driving(T, H, Tm) - curvature_cost),
    300, Tm_curved)
assert abs(numeric_curved - T_curved) < 1e-3

# Self-heating: released heat flows through a layer of the stated thickness
conductivity = 0.3
heat_density = H * constants.e / atom_volume
rise_per_speed = heat_density * distance / conductivity
self_heating = rise_per_speed * v_peak


def speed_from_surroundings(T_outside):
    front = brentq(lambda T: T - rise_per_speed * speed(T) - T_outside,
                   T_outside, Tm, xtol=1e-11)
    return speed(front)


T_outside_peak = find_peak(speed_from_surroundings, 500, Tm - 1)
assert abs(T_outside_peak - (T_peak - self_heating)) < 0.01

# Extrapolation to a temperature of use
T_use = 358.0
time_use_arrhenius = distance / speed(T_use)
time_use_fragile = distance / fragile_speed(T_use)
assert time_use_fragile > 1e6 * time_use_arrhenius

print("INPUTS (round, rough phase-change memory regime)")
print(f"Melting temperature Tm: {Tm:.0f} K")
print(f"Activation energy E: {E:.2f} eV")
print(f"Fusion heat H: {H:.2f} eV per atom")
print(f"Jump length: {jump_length*1e9:.1f} nm")
print(f"Attempt frequency: {attempt_rate:.1e} 1/s")
print(f"Distance to crystallize: {distance*1e9:.0f} nm")
print("MAIN RESULT, linear law")
print(f"Boltzmann constant k: {k:.6e} eV/K")
print(f"Thermal energy k Tm: {k*Tm:.5f} eV")
print(f"Ratio tau = k Tm/E: {k*Tm/E:.4f} (no unit)")
print(f"Square root sqrt(1+4 tau): {np.sqrt(1+4*k*Tm/E):.4f} (no unit)")
print(f"Peak temperature: {T_peak:.1f} K")
print(f"Undercooling at peak: {Tm-T_peak:.1f} K")
print(f"Leading estimate k Tm^2/E of undercooling: {k*Tm**2/E:.1f} K")
print(f"Prefactor v0: {v0:.0f} m/s")
print(f"Mobility prefactor M0: {M0:.4e} m/s per eV")
print(f"Driving force at peak: {driving(T_peak, H, Tm):.5f} eV per atom")
print(f"Driving force over kT at peak: {drive_ratio:.4f} (no unit)")
print(f"Arrhenius factor at peak: {np.exp(-E/(k*T_peak)):.3e} (no unit)")
print(f"Peak speed: {v_peak:.3f} m/s")
print(f"Time to cross the distance at peak: {distance/v_peak*1e9:.1f} ns")
print(f"Half-speed window: {half_low:.1f} to {half_high:.1f} K")
print(f"Peak temperature if E = 0.40 eV: {peak_linear(0.4, Tm):.1f} K")
print(f"Peak temperature if E = 0.60 eV: {peak_linear(0.6, Tm):.1f} K")
print("OTHER RATE LAWS")
print(f"Peak, linear law with 1/T in mobility: {T_inverse:.1f} K")
print(f"Peak, two-way hopping: {T_hopping:.1f} K")
print(f"Peak speed, two-way hopping: {v_hopping:.3f} m/s")
print(f"Hopping peak if H = 0.24 eV: {peak_hopping(E, 0.24, Tm):.1f} K")
print("NEGLECTED EFFECTS")
print(f"Heat capacity excess of melt: {excess_in_k:.1f} k per atom")
print(f"Peak shift from heat capacity: {T_excess-T_peak:+.1f} K")
print(f"Non-Arrhenius T0: {T0:.0f} K")
print(f"Non-Arrhenius B: {B:.0f} K")
print(f"Non-Arrhenius peak: {T_fragile:.1f} K")
print(f"Non-Arrhenius peak shift: {T_fragile-T_peak:+.1f} K")
print(f"Local activation energy at that peak: {E_local:.3f} eV")
print(f"Surface energy: {gamma:.2f} J/m2")
print(f"Volume per atom: {atom_volume*1e27:.3f} nm3")
print(f"Crystal radius: {radius*1e9:.0f} nm")
print(f"Curvature cost: {curvature_cost:.5f} eV per atom")
print(f"Melting temperature of curved crystal: {Tm_curved:.1f} K")
print(f"Peak shift from curvature: {T_curved-T_peak:+.1f} K")
print(f"Thermal conductivity: {conductivity:.1f} W/(m K)")
print(f"Released heat density: {heat_density:.2e} J/m3")
print(f"Self-heating of front at peak: {self_heating:.1f} K")
print(f"Surroundings temperature at peak speed: {T_outside_peak:.1f} K")
print(f"Temperature of use: {T_use:.0f} K")
print(f"Crossing time in use, Arrhenius: {time_use_arrhenius:.1e} s")
print(f"Crossing time in use, non-Arrhenius: {time_use_fragile:.1e} s")
print("checks complete")
```

It prints:

```
INPUTS (round, rough phase-change memory regime)
Melting temperature Tm: 900 K
Activation energy E: 0.50 eV
Fusion heat H: 0.12 eV per atom
Jump length: 0.3 nm
Attempt frequency: 1.0e+13 1/s
Distance to crystallize: 20 nm
MAIN RESULT, linear law
Boltzmann constant k: 8.617333e-05 eV/K
Thermal energy k Tm: 0.07756 eV
Ratio tau = k Tm/E: 0.1551 (no unit)
Square root sqrt(1+4 tau): 1.2730 (no unit)
Peak temperature: 791.9 K
Undercooling at peak: 108.1 K
Leading estimate k Tm^2/E of undercooling: 139.6 K
Prefactor v0: 3000 m/s
Mobility prefactor M0: 3.8682e+04 m/s per eV
Driving force at peak: 0.01441 eV per atom
Driving force over kT at peak: 0.2112 (no unit)
Arrhenius factor at peak: 6.576e-04 (no unit)
Peak speed: 0.367 m/s
Time to cross the distance at peak: 54.6 ns
Half-speed window: 657.1 to 872.5 K
Peak temperature if E = 0.40 eV: 771.7 K
Peak temperature if E = 0.60 eV: 806.6 K
OTHER RATE LAWS
Peak, linear law with 1/T in mobility: 779.1 K
Peak, two-way hopping: 790.1 K
Peak speed, two-way hopping: 0.376 m/s
Hopping peak if H = 0.24 eV: 798.8 K
NEGLECTED EFFECTS
Heat capacity excess of melt: 0.5 k per atom
Peak shift from heat capacity: +1.8 K
Non-Arrhenius T0: 300 K
Non-Arrhenius B: 2579 K
Non-Arrhenius peak: 802.2 K
Non-Arrhenius peak shift: +10.3 K
Local activation energy at that peak: 0.567 eV
Surface energy: 0.05 J/m2
Volume per atom: 0.030 nm3
Crystal radius: 10 nm
Curvature cost: 0.00187 eV per atom
Melting temperature of curved crystal: 886.0 K
Peak shift from curvature: -11.0 K
Thermal conductivity: 0.3 W/(m K)
Released heat density: 6.41e+08 J/m3
Self-heating of front at peak: 15.7 K
Surroundings temperature at peak speed: 776.3 K
Temperature of use: 358 K
Crossing time in use, Arrhenius: 7.8e-05 s
Crossing time in use, non-Arrhenius: 1.3e+09 s
checks complete
```
